**Velocity operator and permittivity of silicon with a nonlocal pseudopotential**

The program tests that the velocity operator is v = p/m + (i/ħ)[V_NL, r], where p is momentum, m the electron mass, r position and V_NL the nonlocal part of the pseudopotential, and that p/m alone gives a different electronic permittivity ε. It solves silicon with plane waves in the local density approximation with the GTH-PADE pseudopotential. It asserts that the commutator from projector gradients equals a real-space quadrature, that the full velocity reproduces a finite-difference band slope, and that ε from the full velocity equals ε from a small-wave-vector charge response. It also asserts that p/m suffices once V_NL is switched off, and that the symmetry-reduced k points reproduce a full mesh. On the main mesh ε is 14.07 with the full velocity and 16.31 with p/m, an error of 15.9 % of the former. The printed shifts with k mesh and cutoff are small beside this error. For the local-field values, 26 reciprocal lattice vectors are too few: enlarging the set to 58 moves ε by −0.45. A further enlargement to 168 moves it by only −0.03.

## Check in Python

```python
"""
Result under test: with a nonlocal pseudopotential V_NL the velocity operator is
    v = p/m + (i/hbar)[V_NL, r],
and the static electronic permittivity (no local fields) of a cubic insulator is
    eps = 1 + (16 pi/Omega) sum_k w_k sum_vc |<c|v_x|v>|^2/(E_c-E_v)^3   (atomic units).
Using p/m instead of v omits the position commutator and gives another number.
Symbols: Omega cell volume, w_k k-point weights (sum 1), v filled and c empty bands,
K = k+G plane-wave vectors, tau half the vector joining the two atoms of the cell.
Example: silicon, plane-wave LDA, GTH-PADE pseudopotential. Hartree atomic units inside.
The origin is the bond centre, so all Hamiltonian matrices are real and symmetric.
"""
import itertools
import numpy as np
from math import pi, sqrt, gamma
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf
from pyscf.pbc import gto as pbcgto
from pyscf.dft import libxc

bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
velocity_kms = sc.fine_structure * sc.c / 1e3

# ---------------------------------------------------------------- crystal
lattice_nm = 0.543
a = lattice_nm / bohr_nm
unit = 2 * pi / a
B = unit * np.array([[-1., 1, 1], [1, -1, 1], [1, 1, -1]])
omega = a**3 / 4
tau = a / 8 * np.ones(3)
CUT, CUT_HIGH, CUT_LOW = 10.0, 14.0, 7.0      # plane-wave cutoffs, hartree

# ---------------------------------------------------------------- pseudopotential
cell = pbcgto.Cell()
cell.a = 5 * lattice_nm * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
cell.atom = [['Si', (0., 0., 0.)], ['Si', tuple(2.5 * lattice_nm * np.ones(3))]]
cell.basis, cell.pseudo, cell.verbose = 'gth-szv', 'gth-pade', 0
cell.build(dump_input=False, parse_arg=False)
table = cell._pseudo['Si']
Z = sum(table[0])
r_loc, n_loc, c_loc = table[1:4]
(r_s, n_s, h_s), (r_p, n_p, h_p) = table[5:7]
assert (Z, n_loc, n_s, n_p) == (4, 1, 2, 1)
strength = np.zeros((5, 5))                   # two s projectors, then p_x, p_y, p_z
strength[:2, :2] = np.array(h_s, float).reshape(2, 2)
strength[2:, 2:] = np.eye(3) * np.array(h_p, float).ravel()[0]
coupling = 2 / omega * np.kron(np.eye(2), strength)


def local_transform(G2):
    """Fourier transform of one atom's local potential, G != 0."""
    g = np.exp(-G2 * r_loc**2 / 2)
    return g * (-4 * pi * Z / G2 + (2 * pi)**1.5 * r_loc**3 * c_loc[0])


def projectors(K):
    """Fourier transforms of the projectors (5,N) and K-gradients (3,5,N)."""
    K2 = (K**2).sum(1)
    gs = (2 * pi)**1.5 * r_s**3 * np.exp(-K2 * r_s**2 / 2)
    gp = (2 * pi)**1.5 * r_p**3 * np.exp(-K2 * r_p**2 / 2)
    n1 = sqrt(2 / gamma(1.5) / (4 * pi)) / r_s**1.5
    n2 = sqrt(2 / gamma(3.5) / (4 * pi)) / r_s**3.5
    n3 = sqrt(2 / gamma(2.5) * 3 / (4 * pi)) / r_p**2.5
    beta = np.empty((5, len(K)))
    grad = np.empty((3, 5, len(K)))
    beta[0] = n1 * gs
    beta[1] = n2 * gs * (3 * r_s**2 - K2 * r_s**4)
    beta[2:] = n3 * gp * r_p**2 * K.T
    for x in range(3):
        grad[x, 0] = -r_s**2 * K[:, x] * beta[0]
        grad[x, 1] = -r_s**2 * K[:, x] * beta[1] - 2 * r_s**4 * K[:, x] * n2 * gs
        grad[x, 2:] = -r_p**2 * K[:, x] * beta[2:]
        grad[x, 2 + x] += n3 * gp * r_p**2
    return beta, grad


# ---------------------------------------------------------------- Fourier grids
n = 32
stride = np.array([n * n, n, 1])
candidates = np.array(list(itertools.product(range(-9, 10), repeat=3)))
f = np.rint(np.fft.fftfreq(n, 1 / n)).astype(int)
m_all = np.stack(np.meshgrid(f, f, f, indexing='ij'), -1).reshape(-1, 3)
sphere = np.where(((m_all @ B)**2).sum(1) <= 8 * CUT_HIGH + 1e-6)[0]
G_sph = m_all[sphere] @ B
G2_sph = (G_sph**2).sum(1)
nonzero = G2_sph > 1e-9
coulomb = np.zeros(len(sphere))
coulomb[nonzero] = 4 * pi / G2_sph[nonzero]
V_ion = np.zeros(len(sphere))
V_ion[nonzero] = (2 * np.cos(G_sph[nonzero] @ tau) / omega
                  * local_transform(G2_sph[nonzero]))


def flat(m):
    return (m % n) @ stride


def differences(m):
    return sum(((m[:, None, x] - m[None, :, x]) % n) * stride[x] for x in range(3))


def expand(values):
    out = np.zeros(n**3)
    out[sphere] = values
    return out


position = np.full(n**3, -1)
position[sphere] = np.arange(len(sphere))
rotations = []                                # tetrahedral group about an atom
for perm in itertools.permutations(range(3)):
    for sign in itertools.product((1, -1), repeat=3):
        if np.prod(sign) == 1:
            turned = G_sph[:, list(perm)] * np.array(sign)
            rotations.append(position[flat(np.rint(turned @ np.linalg.inv(B)).astype(int))])
assert min(r.min() for r in rotations) >= 0
atom_phase = np.exp(1j * G_sph @ tau)


def symmetrise(rho_G):
    z = rho_G * atom_phase
    return (sum(z[r] for r in rotations) / len(rotations) * atom_phase.conj()).real


def special_points(M):
    """Symmetry-reduced uniform k mesh (4 M^3 points in the full zone)."""
    weights = {}
    for t in itertools.product(range(1, 2 * M, 2), repeat=3):
        key = min(tuple(sorted(t)), tuple(sorted(2 * M - x for x in t)))
        weights[key] = weights.get(key, 0) + 1 / M**3
    return [(np.array(t) / (2 * M) * unit, w) for t, w in weights.items()]


# ---------------------------------------------------------------- Hamiltonian
def basis(k, cutoff):
    return candidates[((candidates @ B + k)**2).sum(1) / 2 < cutoff]


def hamiltonian(k, m, V, scale=1.0):
    G = m @ B
    K = G + k
    beta, grad = projectors(K)
    c, s = np.cos(G @ tau), np.sin(G @ tau)
    P = np.concatenate([beta * c, beta * s])
    dP = np.concatenate([grad * c, grad * s], axis=1)
    H = scale * (P.T @ coupling @ P) + V[differences(m)]
    H[np.diag_indices(len(m))] += (K**2).sum(1) / 2
    return H, K, P, dP


def velocity_parts(C, K, P, dP, occ=4):
    """Interband elements of p/m and of i[V_NL, r], shape (3, empty, filled)."""
    filled, empty = C[:, :occ], C[:, occ:]
    u = coupling @ (P @ filled)
    p = np.stack([empty.T @ (K[:, x, None] * filled) for x in range(3)])
    com = np.stack([empty.T @ (dP[x].T @ u + P.T @ (coupling @ (dP[x] @ filled)))
                    for x in range(3)])
    return p, com


def potential_from_density(rho_G):
    rho = np.fft.ifftn(expand(rho_G).reshape(n, n, n)).real * n**3
    rho = np.maximum(rho.ravel(), 1e-6)
    _, vxc, fxc = libxc.eval_xc('lda,pw', rho, spin=0, deriv=2)[:3]
    v = np.fft.fftn(np.ravel(vxc[0]).reshape(n, n, n)).real.ravel() / n**3
    return V_ion + coulomb * rho_G + v[sphere], np.ravel(fxc[0])


def self_consistent(M, cutoff):
    work = []
    for k, w in special_points(M):
        m = basis(k, cutoff)
        work.append((w, flat(m), differences(m), hamiltonian(k, m, np.zeros(n**3))[0]))
    start = 2 * Z * np.cos(G_sph @ tau) / omega * np.exp(-0.7 * G2_sph)
    V, _ = potential_from_density(start)
    inputs, residuals = [], []
    for _ in range(40):
        V_full, rho = expand(V), np.zeros((n, n, n))
        for w, where, diff, bare in work:
            C = eigh(bare + V_full[diff], subset_by_index=[0, 3])[1]
            for column in C.T:
                u = np.zeros(n**3)
                u[where] = column
                rho += 2 * w / omega * np.abs(np.fft.ifftn(u.reshape(n, n, n)) * n**3)**2
        rho_G = symmetrise(np.fft.fftn(rho).ravel()[sphere] / n**3)
        V_out, fxc = potential_from_density(rho_G)
        residual = V_out - V
        if np.abs(residual).max() < 1e-6:
            return expand(V_out), fxc
        inputs, residuals = (inputs + [V])[-6:], (residuals + [residual])[-6:]
        V_new, r_new = V.copy(), residual.copy()
        if len(inputs) > 1:
            dR = np.array([r - residual for r in residuals[:-1]])
            dV = np.array([v - V for v in inputs[:-1]])
            x = np.linalg.lstsq(dR.T, -residual, rcond=None)[0]
            V_new, r_new = V_new + x @ dV, r_new + x @ dR
        V = V_new + 0.6 * r_new
    raise AssertionError('self-consistency not reached')


def permittivity(M, cutoff, V, shifts=(0.0,)):
    """[eps from v, eps from p/m, cross term, square term], eps for gap shifts."""
    parts, shifted = np.array([1., 1., 0., 0.]), np.ones(len(shifts))
    for k, w in special_points(M):
        H, K, P, dP = hamiltonian(k, basis(k, cutoff), V)
        E, C = np.linalg.eigh(H)
        p, com = velocity_parts(C, K, P, dP)
        gap = E[4:, None] - E[None, :4]
        factor = 16 * pi / omega * w / 3
        parts += factor * np.array([(q / gap**3).sum() for q in
                                    ((p + com)**2, p**2, 2 * p * com, com**2)])
        shifted += factor * np.array([((p + com)**2 / gap**2 / (gap + s)).sum()
                                      for s in shifts])
    return parts, shifted


def charge_sum(k, cutoff, V, occ=4, scale=1.0, q=5e-4):
    """Small-q charge response from overlaps only; no velocity operator enters."""
    m = basis(k, cutoff)
    E0, C0 = np.linalg.eigh(hamiltonian(k, m, V, scale)[0])
    total = 0.0
    for x in range(3):
        for sign in (1, -1):
            Eq, Cq = np.linalg.eigh(hamiltonian(k + sign * q * np.eye(3)[x], m, V, scale)[0])
            overlap = Cq[:, occ:].T @ C0[:, :occ]
            total += (overlap**2 / (Eq[occ:, None] - E0[None, :occ])).sum() / q**2 / 6
    return total


# ---------------------------------------------------------------- test: pseudopotential
def local_plus_tail(r):
    return (Z * (1 - erf(r / (sqrt(2) * r_loc))) / r
            + c_loc[0] * np.exp(-r**2 / (2 * r_loc**2)))


G_test = 2.0
by_quad = quad(lambda r: 4 * pi * r * np.sin(G_test * r) / G_test * local_plus_tail(r),
               1e-12, 8, epsabs=1e-11, limit=200)[0]
assert abs(by_quad - local_transform(G_test**2) - 4 * pi * Z / G_test**2) < 1e-7

# commutator of one atom by real-space quadrature, projectors normalised numerically
step = 0.2
line = np.arange(-25, 26) * step
X = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
R2 = (X**2).sum(1)
shapes = [np.exp(-R2 / (2 * r_s**2)), R2 * np.exp(-R2 / (2 * r_s**2))]
shapes += [X[:, x] * np.exp(-R2 / (2 * r_p**2)) for x in range(3)]
shapes = np.array([s / sqrt((s**2).sum() * step**3) for s in shapes])
K_pair = np.array([[0.7, -0.4, 1.1], [-0.3, 0.9, 0.5]])
waves = np.exp(-1j * K_pair @ X.T) * step**3
plain, with_x = waves @ shapes.T, waves @ (shapes * X[:, 0]).T
real_space = 1j * (plain[0] @ strength @ with_x[1].conj()
                   - with_x[0] @ strength @ plain[1].conj())
beta, grad = projectors(K_pair)
k_space = grad[0, :, 0] @ strength @ beta[:, 1] + beta[:, 0] @ strength @ grad[0, :, 1]
assert abs(real_space - k_space) < 1e-8 * max(1, abs(k_space))

# ---------------------------------------------------------------- silicon ground state
V, fxc = self_consistent(3, CUT)
gamma_point = np.zeros(3)
E_gamma = np.linalg.eigvalsh(hamiltonian(gamma_point, basis(gamma_point, CUT), V)[0])
k_x = np.array([0.85, 0, 0]) * unit
E_x = np.linalg.eigvalsh(hamiltonian(k_x, basis(k_x, CUT), V)[0])
assert E_x[4] > E_gamma[3]

# ---------------------------------------------------------------- test: band slope
k_frac = np.array([0.40, 0.25, 0.10])
k_gen = k_frac * unit
m_gen = basis(k_gen, CUT)
H, K, P, dP = hamiltonian(k_gen, m_gen, V)
E, C = np.linalg.eigh(H)
top = C[:, 3]
slope_p = (K[:, 0] * top**2).sum()
slope_com = 2 * (dP[0] @ top) @ coupling @ (P @ top)
dk = np.array([1e-3, 0, 0])
slope_fd = (np.linalg.eigvalsh(hamiltonian(k_gen + dk, m_gen, V)[0])[3]
            - np.linalg.eigvalsh(hamiltonian(k_gen - dk, m_gen, V)[0])[3]) / 2e-3
assert abs(slope_fd - slope_p - slope_com) < 1e-4
assert abs(slope_fd - slope_p) > 1e-3

p, com = velocity_parts(C, K, P, dP)
sign = np.sign(p[0, 0, 3] + com[0, 0, 3])
one_p, one_com = sign * p[0, 0, 3], sign * com[0, 0, 3]
one_gap = E[4] - E[3]
one_r = (one_p + one_com) / one_gap

# ---------------------------------------------------------------- test: charge response
eps_charge = 1 + 16 * pi / omega * sum(w * charge_sum(k, CUT, V)
                                       for k, w in special_points(2))
coarse = permittivity(2, CUT, V)[0]
assert abs(eps_charge / coarse[0] - 1) < 1e-4
assert abs(eps_charge / coarse[1] - 1) > 1e-3

# control: with V_NL switched off p/m alone must reproduce the charge response
H, K, P, dP = hamiltonian(k_gen, m_gen, V, scale=0.0)
E_loc, C_loc = np.linalg.eigh(H)
p_loc = velocity_parts(C_loc, K, P, dP, occ=1)[0]
control_p = (p_loc**2 / (E_loc[1:, None] - E_loc[None, :1])**3).sum() / 3
control_charge = charge_sum(k_gen, CUT, V, occ=1, scale=0.0)
assert abs(control_p / control_charge - 1) < 1e-4

# ---------------------------------------------------------------- main result
gap_shifts_eV = (0.6, -0.1)
main, shifted = permittivity(6, CUT, V, [s / hartree_eV for s in gap_shifts_eV])
eps_v, eps_p, cross, square = main

# convergence: k mesh at the low cutoff, cutoff on the coarse mesh
mesh6 = permittivity(6, CUT_LOW, V)[0]
mesh8 = permittivity(8, CUT_LOW, V)[0]
cut_a = permittivity(2, CUT, self_consistent(2, CUT)[0])[0]
cut_b = permittivity(2, CUT_HIGH, self_consistent(2, CUT_HIGH)[0])[0]
assert abs(mesh8[0] / mesh6[0] - 1) < 0.03 and abs(cut_b[0] / cut_a[0] - 1) < 0.03
omission = eps_p - eps_v
mesh_shift = (mesh8[1] - mesh8[0]) - (mesh6[1] - mesh6[0])
cut_shift = (cut_b[1] - cut_b[0]) - (cut_a[1] - cut_a[0])
assert abs(omission) > abs(mesh_shift) + abs(cut_shift)

# ---------------------------------------------------------------- local fields
# rows of the response matrix: head from v, head from p/m, then G vectors
size2 = np.rint(((candidates @ B)**2).sum(1) / unit**2).astype(int)
chosen = np.where((size2 > 0) & (size2 <= 12))[0]
chosen = chosen[np.argsort(size2[chosen], kind='stable')]
g = candidates[chosen]
g_len = np.sqrt(((g @ B)**2).sum(1))
n_g = len(g)
S = np.zeros((n_g + 2, n_g + 2))
odd = np.arange(1, 8, 2) / 8
both = np.concatenate([-odd, odd])
full_mesh = [np.array(t) * unit for t in itertools.product(odd[:2], both, both)]
for k in full_mesh:
    m = basis(k, CUT_LOW)
    H, K, P, dP = hamiltonian(k, m, V)
    E, C = np.linalg.eigh(H)
    p, com = velocity_parts(C, K, P, dP)
    gap = E[4:, None] - E[None, :4]
    where = np.full(n**3, len(m))
    where[flat(m)] = np.arange(len(m))
    padded = np.vstack([C[:, :4], np.zeros(4)])
    moved = padded[where[flat(m[:, None, :] - g[None, :, :])]]
    pair = (C[:, 4:].T @ moved.reshape(len(m), -1)).reshape(-1, n_g, 4)
    rows = np.concatenate([((p + com)[0] / gap)[:, None], (p[0] / gap)[:, None],
                           pair / g_len[None, :, None]], axis=1)
    rows = (rows / np.sqrt(gap)[:, None]).transpose(1, 0, 2).reshape(n_g + 2, -1)
    S += 16 * pi / omega / len(full_mesh) * rows @ rows.T
# add the partner points -k
lookup = {tuple(v): i for i, v in enumerate(g)}
partner = np.array([0, 1] + [2 + lookup[tuple(-v)] for v in g])
parity = np.array([-1, -1] + [1] * n_g)
S = (S + parity[:, None] * S[np.ix_(partner, partner)] * parity) / 2
reduced = permittivity(4, CUT_LOW, V)[0]
assert abs(1 + S[0, 0] - reduced[0]) < 1e-5 and abs(1 + S[1, 1] - reduced[1]) < 1e-5

f_G = np.fft.fftn(fxc.reshape(n, n, n)).real.ravel() / n**3
kernel = np.zeros((n_g + 1, n_g + 1))
kernel[1:, 1:] = f_G[differences(g)] * np.outer(g_len, g_len) / (4 * pi)


def macroscopic(head, xc, count=n_g):
    pick = [head] + list(range(2, 2 + count))
    s, one = S[np.ix_(pick, pick)], np.eye(count + 1)
    inverse = one - s @ np.linalg.inv(one + (one + xc * kernel[:count + 1, :count + 1]) @ s)
    return 1 / inverse[0, 0]


rpa_v, lda_v, lda_p = macroscopic(0, 0), macroscopic(0, 1), macroscopic(1, 1)
lda_small = macroscopic(0, 1, 26)
assert 1 < rpa_v < 1 + S[0, 0]
layer_nm = 10.0
cap = [sc.epsilon_0 * e / (layer_nm * 1e-9) * 100 for e in (lda_v, lda_p)]

# ---------------------------------------------------------------- report
print(f"lattice constant: {lattice_nm:.3f} nm; cell volume: {omega * bohr_nm**3:.5f} nm^3")
print(f"plane-wave cutoff: {CUT * hartree_eV:.1f} eV; waves at sample k: {len(m_gen)}")
print(f"k points, main mesh: {len(special_points(6))} reduced, {4 * 6**3} in full zone")
print(f"LDA direct gap at Gamma: {(E_gamma[4] - E_gamma[3]) * hartree_eV:.3f} eV")
print(f"LDA gap, Gamma to 0.85 X: {(E_x[4] - E_gamma[3]) * hartree_eV:.3f} eV")
print("commutator element, one atom, real-space quadrature: "
      f"{real_space.real:.8f} a.u.")
print(f"same element from projector gradients: {k_space:.8f} a.u.")
print(f"sample k: {k_frac} in units of 2 pi/a")
print(f"top valence band, slope/hbar by differences: {slope_fd * velocity_kms:.2f} km/s")
print(f"  <p_x>/m: {slope_p * velocity_kms:.2f} km/s")
print(f"  commutator part: {slope_com * velocity_kms:.2f} km/s")
print(f"transition band 4 to 5, energy: {one_gap * hartree_eV:.4f} eV")
print(f"  p_x/m element: {one_p * velocity_kms:.2f} km/s")
print(f"  commutator element: {one_com * velocity_kms:.2f} km/s")
print(f"  full v_x element: {(one_p + one_com) * velocity_kms:.2f} km/s")
print(f"  position element, magnitude: {one_r * bohr_nm:.5f} nm")
print(f"coarse mesh (2 k points), eps from charge response: {eps_charge:.5f}")
print(f"  eps from full v: {coarse[0]:.5f}; from p/m: {coarse[1]:.5f}")
print(f"control without V_NL, p/m sum over charge sum: {control_p / control_charge:.7f}")
print(f"main mesh, eps from full v: {eps_v:.3f}")
print(f"main mesh, eps from p/m only: {eps_p:.3f}")
print(f"  omitted cross term: {cross:+.3f}; omitted square term: {square:+.3f}")
print(f"  error of p/m: {omission:+.3f}, or {100 * omission / eps_v:+.2f} % of eps")
print(f"k mesh 864 to 2048 points (cutoff {CUT_LOW * hartree_eV:.1f} eV): "
      f"eps shift {mesh8[0] - mesh6[0]:+.3f}")
print(f"  shift of the p/m error: {mesh_shift:+.3f}")
print(f"cutoff {CUT * hartree_eV:.1f} to {CUT_HIGH * hartree_eV:.1f} eV (coarse mesh): "
      f"eps shift {cut_b[0] - cut_a[0]:+.3f}")
print(f"  shift of the p/m error: {cut_shift:+.3f}")
print(f"local-field run (256 k, {CUT_LOW * hartree_eV:.1f} eV), "
      f"eps without local fields: {1 + S[0, 0]:.3f}")
print(f"  p/m only, without local fields: {1 + S[1, 1]:.3f}")
print(f"  with local fields, random phase: {rpa_v:.3f}")
print(f"  with local fields and LDA kernel: {lda_v:.3f}")
print(f"  same, p/m only: {lda_p:.3f} (error {100 * (lda_p / lda_v - 1):+.2f} %)")
print(f"  G vectors 26 to {n_g}: eps shift {lda_v - lda_small:+.4f}")
for s, e in zip(gap_shifts_eV, shifted):
    print(f"rigid gap shift {s:+.1f} eV: main-mesh eps becomes {e:.3f}")
print(f"depleted Si layer {layer_nm:.0f} nm, capacitance with LDA eps (too high), full v: {cap[0]:.4f} uF/cm2")
print(f"  same, p/m only: {cap[1]:.4f} uF/cm2")
print("no test failed")
```

Output:

```
lattice constant: 0.543 nm; cell volume: 0.04003 nm^3
plane-wave cutoff: 272.1 eV; waves at sample k: 405
k points, main mesh: 28 reduced, 864 in full zone
LDA direct gap at Gamma: 2.551 eV
LDA gap, Gamma to 0.85 X: 0.497 eV
commutator element, one atom, real-space quadrature: -0.47845868 a.u.
same element from projector gradients: -0.47845868 a.u.
sample k: [0.4  0.25 0.1 ] in units of 2 pi/a
top valence band, slope/hbar by differences: -691.51 km/s
  <p_x>/m: -748.74 km/s
  commutator part: 57.22 km/s
transition band 4 to 5, energy: 3.4951 eV
  p_x/m element: 151.83 km/s
  commutator element: -4.96 km/s
  full v_x element: 146.88 km/s
  position element, magnitude: 0.02766 nm
coarse mesh (2 k points), eps from charge response: 24.44342
  eps from full v: 24.44385; from p/m: 28.10245
control without V_NL, p/m sum over charge sum: 1.0000006
main mesh, eps from full v: 14.068
main mesh, eps from p/m only: 16.306
  omitted cross term: -2.337; omitted square term: +0.099
  error of p/m: +2.237, or +15.90 % of eps
k mesh 864 to 2048 points (cutoff 190.5 eV): eps shift -0.088
  shift of the p/m error: -0.012
cutoff 272.1 to 381.0 eV (coarse mesh): eps shift +0.171
  shift of the p/m error: +0.071
local-field run (256 k, 190.5 eV), eps without local fields: 14.513
  p/m only, without local fields: 16.809
  with local fields, random phase: 13.101
  with local fields and LDA kernel: 13.857
  same, p/m only: 16.005 (error +15.50 %)
  G vectors 26 to 58: eps shift -0.4528
rigid gap shift +0.6 eV: main-mesh eps becomes 12.286
rigid gap shift -0.1 eV: main-mesh eps becomes 14.425
depleted Si layer 10 nm, capacitance with LDA eps (too high), full v: 1.2269 uF/cm2
  same, p/m only: 1.4171 uF/cm2
no test failed
```
